# Annealing a Surface-Truncated Gaussian Implant under a Reflecting Boundary: test program

```python
# RESULT UNDER TEST: a Gaussian implant cut off at the surface x=0, annealed with
# constant D and zero surface flux, has the concentration
#   C = Phi/2 * { g(x;R,V)[1+erf(a+)] + g(x;-R,V)[1+erf(a-)] },
#   V = sigma^2+s, s = 2Dt, a+- = (R s +- x sigma^2)/(sigma sqrt(2 s V)).
# g(x;m,v): normalized Gaussian of mean m and variance v; Phi: area of the
# complete Gaussian; R: its centre; sigma: its width; Q: dose kept in x>0.
# Lengths are in nm, times in s, doses in cm^-2, concentrations in cm^-3.
import numpy as np
import sympy as sp
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc

PER_NM = 1e7                 # 1/nm expressed in 1/cm
NM2_PER_CM2 = 1e14
Phi, R, sigma = 1e13, 30.0, 20.0
D_cm = 1.5e-14
D = D_cm * NM2_PER_CM2
t_anneal = 300.0
background = 1e17
spread = 2 * D * t_anneal


def gauss(x, mean, var):
    return np.exp(-(x - mean)**2 / (2 * var)) / np.sqrt(2 * np.pi * var)


def initial(x):
    return Phi * PER_NM * gauss(x, R, sigma**2)


def factors(x, s):
    scale = sigma * np.sqrt(2 * s * (sigma**2 + s))
    return (0.5 * erfc(-(R * s + x * sigma**2) / scale),
            0.5 * erfc(-(R * s - x * sigma**2) / scale))


def terms(x, s):
    V = sigma**2 + s
    f_direct, f_image = factors(x, s)
    return (Phi * PER_NM * gauss(x, R, V) * f_direct,
            Phi * PER_NM * gauss(x, -R, V) * f_image)


def profile(x, s):
    direct, image = terms(x, s)
    return direct + image


def unfactored(x, s):
    V = sigma**2 + s
    return Phi * PER_NM * (gauss(x, R, V) + gauss(x, -R, V))


nodes, weights = np.polynomial.legendre.leggauss(400)


def evolve(x, s, start, low=0.0, high=300.0):
    """Half-line diffusion by direct quadrature over the starting profile."""
    y = low + (high - low) * (nodes + 1) / 2
    w = weights * (high - low) / 2
    x = np.atleast_1d(x)[:, None]
    kernel = gauss(x - y, 0, s) + gauss(x + y, 0, s)
    return kernel @ (w * start(y))


# Algebra of the product of two Gaussians.
xs, ys, Rs = sp.symbols('x y R', real=True)
Ss, ss = sp.symbols('S s', positive=True)
mean = (Rs * ss + xs * Ss) / (Ss + ss)
var = Ss * ss / (Ss + ss)
square = ((ys - Rs)**2 / Ss + (xs - ys)**2 / ss
          - (xs - Rs)**2 / (Ss + ss) - (ys - mean)**2 / var)
assert sp.simplify(square) == 0

# Profile against the defining integral at short, medium and long times.
x_test = np.linspace(0, 200, 81)
quad_error = 0.0
for t in (3.0, 30.0, t_anneal, 3000.0):
    reference = evolve(x_test, 2 * D * t, initial)
    error = np.max(abs(profile(x_test, 2 * D * t) - reference)) / reference.max()
    quad_error = max(quad_error, error)
assert quad_error < 1e-9


# Profile against a conservative finite-volume solution, exact in time.
def finite_volume(h, t, length=300.0):
    n = round(length / h)
    x = (np.arange(n) + 0.5) * h
    diagonal = np.full(n, -2 * D / h**2)
    diagonal[[0, -1]] = -D / h**2
    rates, modes = eigh_tridiagonal(diagonal, np.full(n - 1, D / h**2))
    return x, modes @ (np.exp(rates * t) * (modes.T @ initial(x)))


fv_errors = []
for h in (1.0, 0.5):
    x, c = finite_volume(h, t_anneal)
    fv_errors.append(np.max(abs(c - profile(x, spread))) / c.max())
assert fv_errors[1] < 1e-4
assert 3 < fv_errors[0] / fv_errors[1] < 5

# Return of the initial profile as the time goes to zero.
x_inside = np.linspace(5, 120, 50)
assert np.max(abs(profile(x_inside, 1e-6) / initial(x_inside) - 1)) < 1e-6


# Dose: closed form against integrals before and after annealing.
def dose(function, high=1500.0):
    value, _ = quad(function, 0, high, points=[R, 100, 300], limit=300,
                    epsabs=1e10, epsrel=1e-10)
    return value / PER_NM


Q = Phi / 2 * (1 + erf(R / (np.sqrt(2) * sigma)))
assert abs(dose(initial) / Q - 1) < 1e-8
for t in (3.0, t_anneal, 3000.0):
    assert abs(dose(lambda x: profile(x, 2 * D * t)) / Q - 1) < 1e-8
image_dose = dose(lambda x: terms(x, spread)[1])
assert image_dose > 0.01 * Q

# Omitting the factors adds the evolved reflection of the missing tail.
extra = unfactored(x_test, spread) - profile(x_test, spread)
folded = evolve(x_test, spread, lambda y: initial(-y))
assert np.max(abs(extra - folded)) / folded.max() < 1e-9
extra_dose = dose(lambda x: unfactored(x, spread) - profile(x, spread))
assert abs(extra_dose / (Phi - Q) - 1) < 1e-7


# Surface value and its early square-root growth, from the defining integral.
def surface_integral(s):
    return quad(lambda z: 2 * initial(np.sqrt(s) * z) * gauss(z, 0, 1),
                0, 12, epsabs=1e3, epsrel=1e-12, limit=200)[0]


def surface_formula(s):
    V = sigma**2 + s
    return Phi * PER_NM * gauss(0, R, V) * (
        1 + erf(R * np.sqrt(s) / (sigma * np.sqrt(2 * V))))


assert abs(surface_formula(spread) / surface_integral(spread) - 1) < 1e-9


def early_growth(t):
    return 2 * R / sigma**2 * np.sqrt(D * t / np.pi)


t_early = 1e-4
growth = surface_integral(2 * D * t_early) / initial(0) - 1
assert abs(growth / early_growth(t_early) - 1) < 1e-3
growth_1s = surface_integral(2 * D) / initial(0) - 1

# Late-time half-Gaussian whose amplitude is set by the retained dose.
t_late = 1e7
x_late = np.array([0.0, 2000.0, 5000.0])
late = Q * PER_NM / np.sqrt(np.pi * D * t_late) * np.exp(
    -x_late**2 / (4 * D * t_late))
assert np.max(abs(evolve(x_late, 2 * D * t_late, initial) / late - 1)) < 1e-3


def junction(function):
    return brentq(lambda x: float(np.squeeze(function(x))) - background, 60, 250)


xj_initial = junction(initial)
xj = junction(lambda x: profile(x, spread))
xj_unfactored = junction(lambda x: unfactored(x, spread))

# Neglected effect: hole-assisted diffusion and the built-in electric field.
n_i = 1e19                   # rough intrinsic density near 1273 K


def doped_diffusivity(c):
    root = np.sqrt(c**2 + 4 * n_i**2)
    return D * (c + root) / (2 * n_i) * (1 + c / root)


def march(diffusivity, h, steps):
    n = round(300 / h)
    x = (np.arange(n) + 0.5) * h
    c = initial(x)
    dt = t_anneal / steps
    for _ in range(steps):
        d = diffusivity(c)
        link = 0.5 * (d[1:] + d[:-1]) * dt / h**2
        bands = np.zeros((3, n))
        bands[1] = 1
        bands[0, 1:] = -link
        bands[2, :-1] = -link
        bands[1, :-1] += link
        bands[1, 1:] += link
        c = solve_banded((1, 1), bands, c)
    return x, c


def grid_junction(x, c):
    part = (x > 60) & (x < 200)
    return np.interp(-np.log(background), -np.log(c[part]), x[part])


x, c = march(lambda c: np.full_like(c, D), 1.0, 1500)
assert np.max(abs(c - profile(x, spread))) / c.max() < 1e-3
assert abs(grid_junction(x, c) - xj) < 0.05
xj_coarse = grid_junction(*march(doped_diffusivity, 1.0, 1500))
x, c_doped = march(doped_diffusivity, 0.5, 3000)
xj_doped = grid_junction(x, c_doped)
mesh_shift = xj_doped - xj_coarse
assert abs(mesh_shift) < 0.05
assert abs(np.sum(c_doped) * 0.5 / PER_NM / Q - 1) < 1e-4

# Neglected effect: transient enhanced diffusion, one interstitial per ion.
# In units R=D_I=1 the integrated excess at depth 2R must equal unity.
# The extra Dt assumes intrinsic boron diffusion. At T_ramp the implant peak
# exceeds n_i (roughly 1.3e18 cm^-3), so holes speed up the diffusion and the
# intrinsic estimate of the junction shift is too small.
integrated = quad(lambda w: (np.exp(-w*w/4) - np.exp(-9*w*w/4))
                  / (np.sqrt(np.pi) * w*w), 0, np.inf)[0]
assert abs(integrated - 1) < 1e-6
k_eV = k_joule / e_charge
T_anneal, T_ramp = 1273.0, 1023.0
interstitial_transport = 5e6  # rough D_I C_I* at T_anneal, in 1/(cm s)
energy_gap = 1.3              # rough activation-energy difference, in eV
ted_hot = (D_cm * Q * R / PER_NM / interstitial_transport) * NM2_PER_CM2
ted_ramp = ted_hot * np.exp(energy_gap / k_eV * (1 / T_ramp - 1 / T_anneal))
xj_ted_hot = junction(lambda x: profile(x, spread + 2 * ted_hot))
xj_ted_ramp = junction(lambda x: profile(x, spread + 2 * ted_ramp))

# Neglected effect: a channelled exponential tail beginning at R.
tail_fraction, tail_length = 0.10, 30.0


def tail(y):
    return Q * PER_NM * np.exp(-(y - R) / tail_length) / tail_length


def channelled(x):
    return ((1 - tail_fraction) * profile(x, spread)
            + tail_fraction * evolve(x, spread, tail, R, R + 30 * tail_length))


xj_channelled = junction(channelled)

# Neglected effect: temperature error, and a ceiling on uptake by an oxide.
E_boron = 3.5                # rough activation energy, in eV
D_ratio = np.exp(E_boron / k_eV * (1 / T_anneal - 1 / (T_anneal + 10)))
xj_hot = junction(lambda x: profile(x, spread * D_ratio))
oxide_nm, oxide_ratio = 1.0, 3.0
surface_history = surface_formula(2 * D * np.linspace(0.1, t_anneal, 3000))
surface_max = surface_history.max()
oxide_loss = oxide_ratio * surface_max * oxide_nm / PER_NM / Q

f0 = factors(0.0, spread)[0]
print(f"complete Gaussian area Phi = {Phi:.3e} cm^-2")
print(f"centre R = {R:.1f} nm, width sigma = {sigma:.1f} nm")
print(f"diffusivity D = {D_cm:.2e} cm^2/s = {D:.2f} nm^2/s")
print(f"anneal time = {t_anneal:.0f} s, temperature = {T_anneal:.0f} K")
print(f"background doping = {background:.2e} cm^-3")
print(f"added variance 2Dt = {spread:.1f} nm^2")
print(f"total variance V = {sigma**2 + spread:.1f} nm^2")
print(f"broadened width sqrt(V) = {np.sqrt(sigma**2 + spread):.3f} nm")
print(f"retained dose Q = {Q:.5e} cm^-2")
print(f"missing tail = {100 * (1 - Q / Phi):.3f} % of Phi")
print(f"image-term share of Q = {100 * image_dose / Q:.2f} %")
print(f"initial peak = {initial(R):.4e} cm^-3")
print(f"initial surface value = {initial(0):.4e} cm^-3")
for depth in (0.0, 30.0, 60.0, 100.0):
    fd, fi = factors(depth, spread)
    print(f"x={depth:.0f} nm: factors {fd:.5f}, {fi:.5f} (no unit)")
    a, b = terms(depth, spread)
    print(f"  direct {a:.4e}, image {b:.4e}, sum {a+b:.4e} cm^-3")
print(f"unfactored surface value = {unfactored(0, spread):.4e} cm^-3")
print(f"unfactored surface excess = {100 * (1 / f0 - 1):.2f} %")
print(f"surface growth at 1 s: integral {100 * growth_1s:.3f} %")
print(f"surface growth at 1 s: early law {100 * early_growth(1):.3f} %")
print(f"junction before anneal = {xj_initial:.3f} nm")
print(f"junction after anneal = {xj:.3f} nm")
print(f"junction shift without factors = {xj_unfactored - xj:.4f} nm")
print(f"quadrature max error / peak = {quad_error:.1e}")
print(f"finite-volume error/peak, h=1 nm: {fv_errors[0]:.2e}")
print(f"finite-volume error/peak, h=0.5 nm: {fv_errors[1]:.2e}")
print(f"rough n_i = {n_i:.1e} cm^-3; peak/n_i = {initial(R)/n_i:.3f}")
print(f"initial-peak D enhancement = {doped_diffusivity(initial(R))/D:.3f}")
print(f"junction shift, doping and field = {xj_doped - xj:.3f} nm")
print(f"  change on halving mesh and time step = {mesh_shift:.4f} nm")
print(f"rough D_I C_I* = {interstitial_transport:.1e} cm^-1 s^-1")
print(f"rough activation-energy difference = {energy_gap:.1f} eV")
print(f"extra Dt, release at {T_anneal:.0f} K = {ted_hot:.2f} nm^2")
print(f"  junction shift = {xj_ted_hot - xj:.3f} nm")
print(f"intrinsic extra Dt, release at {T_ramp:.0f} K = {ted_ramp:.1f} nm^2")
print(f"  junction shift = {xj_ted_ramp - xj:.3f} nm")
print(f"channelled share {100*tail_fraction:.0f} %, length {tail_length:.0f} nm")
print(f"  junction shift = {xj_channelled - xj:.3f} nm")
print(f"10 K hotter, rough energy {E_boron:.1f} eV: D ratio {D_ratio:.3f}")
print(f"  junction shift = {xj_hot - xj:.3f} nm")
print(f"oxide {oxide_nm:.0f} nm, rough oxide/solid ratio {oxide_ratio:.0f}")
print(f"largest surface value during anneal = {surface_max:.4e} cm^-3")
print(f"oxide uptake ceiling = {100 * oxide_loss:.2f} % of Q")
print("done: every assertion held")
```

Output:

```
complete Gaussian area Phi = 1.000e+13 cm^-2
centre R = 30.0 nm, width sigma = 20.0 nm
diffusivity D = 1.50e-14 cm^2/s = 1.50 nm^2/s
anneal time = 300 s, temperature = 1273 K
background doping = 1.00e+17 cm^-3
added variance 2Dt = 900.0 nm^2
total variance V = 1300.0 nm^2
broadened width sqrt(V) = 36.056 nm
retained dose Q = 9.33193e+12 cm^-2
missing tail = 6.681 % of Phi
image-term share of Q = 17.35 %
initial peak = 1.9947e+18 cm^-3
initial surface value = 6.4759e+17 cm^-3
x=0 nm: factors 0.89400, 0.89400 (no unit)
  direct 6.9975e+17, image 6.9975e+17, sum 1.3995e+18 cm^-3
x=30 nm: factors 0.96429, 0.75596 (no unit)
  direct 1.0670e+18, image 2.0946e+17, sum 1.2764e+18 cm^-3
x=60 nm: factors 0.99080, 0.55515 (no unit)
  direct 7.7552e+17, image 2.7249e+16, sum 8.0277e+17 cm^-3
x=100 nm: factors 0.99902, 0.27394 (no unit)
  direct 1.6789e+17, image 4.5571e+14, sum 1.6835e+17 cm^-3
unfactored surface value = 1.5654e+18 cm^-3
unfactored surface excess = 11.86 %
surface growth at 1 s: integral 10.810 %
surface growth at 1 s: early law 10.365 %
junction before anneal = 78.933 nm
junction after anneal = 109.070 nm
junction shift without factors = 0.0916 nm
quadrature max error / peak = 3.2e-13
finite-volume error/peak, h=1 nm: 5.56e-05
finite-volume error/peak, h=0.5 nm: 1.39e-05
rough n_i = 1.0e+19 cm^-3; peak/n_i = 0.199
initial-peak D enhancement = 1.214
junction shift, doping and field = 0.990 nm
  change on halving mesh and time step = 0.0028 nm
rough D_I C_I* = 5.0e+06 cm^-1 s^-1
rough activation-energy difference = 1.3 eV
extra Dt, release at 1273 K = 8.40 nm^2
  junction shift = 0.404 nm
intrinsic extra Dt, release at 1023 K = 152.0 nm^2
  junction shift = 6.864 nm
channelled share 10 %, length 30 nm
  junction shift = 4.194 nm
10 K hotter, rough energy 3.5 eV: D ratio 1.282
  junction shift = 5.796 nm
oxide 1 nm, rough oxide/solid ratio 3
largest surface value during anneal = 1.4134e+18 cm^-3
oxide uptake ceiling = 4.54 % of Q
done: every assertion held
```
